# Transient-Grating Suppression and Smoothing for Phonon Mean-Free-Path Spectra: a program that tests the result

```python
# RESULT UNDER TEST
# A thermal grating cos(q x) in a phonon gas (relaxation-time Boltzmann
# equation, one acoustic speed v, motionless optical heat store) decays at g:
#   g C/(q^2 k) = sum_modes p S_eta(q L),   eta = g/(q v),
#   S_eta(x) = 3/x^2 [1 + eta x - atan2(x, 1-eta x)/x],
# C heat capacity, k bulk conductivity, L mean free path, p share of k.
# For eta -> 0 this is S(x) = 3/x^2 (1 - atan(x)/x). In ln(x), -dS/dln(x) has
# the transform 3/(3-iw) (pi w/2)/sinh(pi w/2), which limits the resolution
# of the cumulative distribution F(L) recovered from noisy decay rates.
# SI units inside the program; parameters are rough, LiF-like, at 100 K.
import numpy as np
from scipy.constants import hbar, k as kB
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, nnls, linprog

temperature = 100.0
speed = 5000.0
cell_density = 4 / (4.0e-10)**3
scatter_a = 1.0e-16            # anharmonic rate = scatter_a * omega^2
crystal_size = 1.0e-3
optical_temperature = 450.0    # two transverse optical branches
longitudinal_temperature = 950.0
omega_debye = speed * (6 * np.pi**2 * cell_density)**(1 / 3)


def einstein(x):
    return (x / 2 / np.sinh(x / 2))**2


def acoustic_modes(omega, weight):
    heat = (3 * kB * omega**2 / (2 * np.pi**2 * speed**3)
            * einstein(hbar * omega / (kB * temperature)) * weight)
    tau = 1 / (scatter_a * omega**2 + speed / crystal_size)
    contribution = heat * speed**2 * tau / 3
    return heat, tau, contribution.sum(), contribution / contribution.sum()


def suppression(x, eta=0.0):
    x = np.asarray(x, dtype=float)
    return 3 / x**2 * (1 + eta * x - np.arctan2(x, 1 - eta * x) / x)


def decay_rate(q, heat, tau, heat_optical):
    x = q * speed * tau

    def balance(g):
        angle = np.arctan2(x, 1 - g * tau)
        return np.sum(heat / tau * (1 - angle / x)) - g * heat_optical
    return brentq(balance, 0.0, 1.01 * balance(0.0) / heat_optical,
                  xtol=1e-3, rtol=1e-12)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


C_opt = 2 * cell_density * kB * einstein(optical_temperature / temperature)
n_modes = 4000
omega = (np.arange(n_modes) + 0.5) * omega_debye / n_modes
C_ac, tau_ac, k_bulk, p_true = acoustic_modes(
    omega, np.full(n_modes, omega_debye / n_modes))
L_true = speed * tau_ac
C_total = C_ac.sum() + C_opt


def F_true(length):
    return p_true[L_true <= length].sum()


show("Temperature", temperature, "K")
show("Sound speed", speed / 1e3, "km/s")
show("Anharmonic rate / omega^2", scatter_a * 1e15, "fs")
show("Crystal size", crystal_size * 1e3, "mm")
show("Optical branch temperature", optical_temperature, "K")
show("Acoustic heat capacity", C_ac.sum() / 1e6, "J/(cm3 K)")
show("Total heat capacity", C_total / 1e6, "J/(cm3 K)")
show("Bulk conductivity", k_bulk, "W/(m K)")

# --- Time-dependent, angle-resolved Boltzmann equation ---------------------
nodes, weights = np.polynomial.legendre.leggauss(60)
C_s, tau_s, k_s, p_s = acoustic_modes(
    (nodes + 1) * omega_debye / 2, weights * omega_debye / 2)
mu, mu_weight = np.polynomial.legendre.leggauss(64)
mu_weight = mu_weight / 2
C_sim = np.append(C_s, C_opt)
tau_sim = np.append(tau_s, 0.5e-12)
v_sim = np.append(np.full(len(C_s), speed), 0.0)
temperature_weight = C_sim / tau_sim / np.sum(C_sim / tau_sim)
print("Boltzmann run: period um | g C/(q^2 k) | S_eta sum | S sum")
for period in (0.5e-6, 1.0e-6):
    q = 2 * np.pi / period
    guess = decay_rate(q, C_s, tau_s, C_opt)
    streaming = 1j * q * v_sim[:, None] * mu[None, :]

    def rhs(t, state):
        phi = state.reshape(len(C_sim), len(mu))
        local_t = temperature_weight @ (phi @ mu_weight)
        return ((local_t - phi) / tau_sim[:, None] - streaming * phi).ravel()

    times = np.array([1.0, 1.75, 2.5]) / guess
    start = np.ones(len(C_sim) * len(mu), dtype=complex)
    run = solve_ivp(rhs, (0, times[-1]), start, method="DOP853",
                    t_eval=times, rtol=1e-7, atol=1e-10)
    assert run.success
    energy = np.array([(C_sim @ (run.y[:, i].reshape(len(C_sim), -1)
                                 @ mu_weight)).real for i in range(3)])
    local_rates = -np.diff(np.log(energy)) / np.diff(times)
    assert abs(local_rates[1] / local_rates[0] - 1) < 0.02
    g_sim = np.log(energy[0] / energy[2]) / (times[2] - times[0])
    y_sim = g_sim * C_sim.sum() / (q**2 * k_s)
    x_s = q * speed * tau_s
    y_eta = p_s @ suppression(x_s, g_sim / (q * speed))
    y_plain = p_s @ suppression(x_s)
    print(f"  {period*1e6:.1f} | {y_sim:.4f} | {y_eta:.4f} | {y_plain:.4f}")
    assert abs(y_eta / y_sim - 1) < 0.01
    assert abs(y_plain - y_sim) > 3 * abs(y_eta - y_sim)


# --- Transfer function of the logarithmic convolution ----------------------
def transfer(w):
    return 3 / (3 - 1j * w) * (np.pi * w / 2) / np.sinh(np.pi * w / 2)


def stable_suppression(x):
    series = 1 - 3 * x**2 / 5 + 3 * x**4 / 7 - x**6 / 3
    return np.where(x < 0.05, series, suppression(np.maximum(x, 0.05)))


z = np.arange(-12, 12, 0.01)
h = 1e-3
slope = -(stable_suppression(np.exp(z + h))
          - stable_suppression(np.exp(z - h))) / (2 * h)
for w in (1.0, 2.0, 3.0, 5.0):
    numeric = np.sum(slope * np.exp(1j * w * z)) * 0.01
    assert abs(numeric - transfer(w)) < 1e-6
print("|transfer| at w = 1, 2, 3, 5: "
      + ", ".join(f"{abs(transfer(w)):.4f}" for w in (1., 2., 3., 5.)))

# --- Synthetic measurement -------------------------------------------------
periods = np.geomspace(0.5e-6, 50e-6, 13)
q_data = 2 * np.pi / periods
n_data = len(periods)
noise = 0.01
g_exact = np.array([decay_rate(q, C_ac, tau_ac, C_opt) for q in q_data])
error = np.random.default_rng(7).uniform(-np.sqrt(3), np.sqrt(3), n_data)
g_measured = g_exact * (1 + noise * error)
y_exact = g_exact * C_total / (q_data**2 * k_bulk)
y = g_measured * C_total / (q_data**2 * k_bulk)
eta = g_measured / (q_data * speed)
sigma = noise * y
print("Data: period um | rate 1/us | y exact | y noisy | S sum")
for i in range(n_data):
    plain = p_true @ suppression(q_data[i] * L_true)
    print(f"  {periods[i]*1e6:.3f} | {g_measured[i]/1e6:.4g} | "
          f"{y_exact[i]:.4f} | {y[i]:.4f} | {plain:.4f}")
show("Largest eta", eta.max())

# --- Regularized monotone inversion ----------------------------------------
n_grid = 121
L_grid = np.geomspace(1e-9, 1e-3, n_grid)
u_grid = np.log(L_grid)
kernel = np.array([suppression(q * L_grid, e) for q, e in zip(q_data, eta)])
misfit = (kernel - y[:, None]) / sigma[:, None]
difference = np.zeros((n_grid + 1, n_grid))
difference[np.arange(n_grid), np.arange(n_grid)] = 1
difference[np.arange(1, n_grid + 1), np.arange(n_grid)] = -1


def invert(log_lambda):
    block = np.vstack([misfit, 10**(log_lambda / 2) * difference])
    system = np.vstack([block, 100 * np.ones(n_grid)])
    target = np.append(np.zeros(len(block)), 100.0)
    p, _ = nnls(system, target, maxiter=50 * n_grid)
    p = p / p.sum()
    return p, np.sum((misfit @ p)**2), block


low, high = 1.0, 9.0
chi2_goal = max(n_data, 1.1 * invert(low)[1])
assert invert(high)[1] > chi2_goal
for _ in range(30):
    middle = (low + high) / 2
    if invert(middle)[1] < chi2_goal:
        low = middle
    else:
        high = middle
p_rec, chi2, block = invert(low)
gradient = block.T @ (block @ p_rec)
objective = p_rec @ gradient
assert gradient.min() > objective * (1 - 1e-4)   # optimum on the simplex
assert abs(chi2 / chi2_goal - 1) < 0.02
weighted = kernel / sigma[:, None]
normal = weighted.T @ weighted
freedom = np.trace(np.linalg.solve(
    normal + 10**low * difference.T @ difference, normal))
p_naive = np.linalg.lstsq(weighted, y / sigma, rcond=None)[0]
naive_size = np.abs(np.cumsum(p_naive)).max()
assert naive_size > 1.5
show("Noise standard deviation", 100 * noise, "%")
show("log10 of lambda", low)
show("chi2 of reconstruction", chi2)
show("Effective number of fitted quantities", freedom, digits=3)
show("Largest |F| without regularization", naive_size, digits=3)


# --- Bounds over all admissible monotone distributions ---------------------
def bounds(objective_row):
    half_width = np.sqrt(3) * noise * y / (1 - np.sqrt(3) * noise) + 0.001
    a_ub = np.vstack([kernel, -kernel])
    b_ub = np.concatenate([y + half_width, half_width - y])
    ends = []
    for sign in (1, -1):
        res = linprog(sign * objective_row, A_ub=a_ub, b_ub=b_ub,
                      A_eq=np.ones((1, n_grid)), b_eq=[1.0],
                      bounds=(0, None), method="highs")
        assert res.status == 0
        ends.append(sign * res.fun)
    return ends


print("F: path um | true | reconstructed | lowest | highest")
for length in (0.03e-6, 0.1e-6, 0.3e-6, 1e-6, 3e-6, 10e-6, 30e-6):
    step = (L_grid <= length * (1 + 1e-9)).astype(float)
    lowest, highest = bounds(step)
    truth = F_true(length)
    assert lowest - 0.015 <= truth <= highest + 0.015   # grid-spacing slack
    print(f"  {length*1e6:.2f} | {truth:.3f} | {step @ p_rec:.3f} | "
          f"{lowest:.3f} | {highest:.3f}")
inside = (L_grid > 1 / q_data[0]) & (L_grid < 1 / q_data[-1])
F_grid = np.array([F_true(s) for s in L_grid])
worst = np.abs(np.cumsum(p_rec) - F_grid)[inside].max()
assert worst < 0.1
show("Shortest 1/q", 1e9 / q_data[0], "nm")
show("Longest 1/q", 1e6 / q_data[-1], "um")
show("Largest F error between them", worst, digits=2)
center = np.log(1 / np.sqrt(q_data[0] * q_data[-1]))
widths = []
for factor in (1.001, 3.0, 10.0):
    span = np.log(factor)
    row = np.clip((center + span / 2 - u_grid) / span, 0, 1)
    ends = bounds(row)
    widths.append(ends[1] - ends[0])
assert widths[2] < widths[0]
print("Band width of F averaged over factor 1, 3, 10: "
      + ", ".join(f"{s:.3f}" for s in widths))

# --- Resolution estimate and explicit spectral wave packets ----------------
density = ((F_true(1 / q_data[-1]) - F_true(1 / q_data[0]))
           / np.log(q_data[0] / q_data[-1]))


def cutoff(relative_noise):
    return brentq(lambda w: np.sqrt(n_data / 2) * density * abs(transfer(w))
                  / w - relative_noise * y_exact.mean(), 0.1, 20)


w_cut = cutoff(noise)
show("Mean spectral density per unit ln L", density, digits=3)
for level in (noise, noise / 10):
    w = cutoff(level)
    print(f"Noise {100*level:.1f} %: cutoff w {w:.2f}, "
          f"ripple period factor {np.exp(2*np.pi/w):.2f}")
distances = []
for w in (w_cut / 2, 2 * w_cut):
    u = np.log(L_true) - center
    change = 0.8 * p_true * np.exp(-u**2 / (2 * 1.2**2)) * np.cos(w * u)
    change -= p_true * change.sum()
    assert np.min(p_true + change) >= 0
    shift = np.array([suppression(q * L_true, e) @ change
                      for q, e in zip(q_data, eta)])
    distances.append(np.sum((shift / sigma)**2))
assert distances[0] > 4 and distances[1] < 0.1
print(f"Packet chi2 at half, twice cutoff: {distances[0]:.3g}, "
      f"{distances[1]:.2g}")

# --- Sizes of effects omitted from the example -----------------------------
drift = C_ac.sum()**2 / (np.sum(C_ac * omega**2) * np.sum(C_ac / omega**2))
C_long = cell_density * kB * einstein(longitudinal_temperature / temperature)
slowing = 1 - p_true @ np.cos(np.pi * omega / (2 * omega_debye))
eta0 = g_exact[0] / (q_data[0] * speed)
fast = p_true @ suppression(q_data[0] * L_true, eta0 / 1.4)
theta_debye = hbar * omega_debye / kB
rate_rise = 1 / temperature + theta_debye / (3 * temperature**2)
show("Drift gain in k if half the scattering is normal", 100 * drift, "%", 3)
show("Omitted optical heat capacity", 100 * C_long / C_total, "%", 2)
show("Mean group-speed loss, sine dispersion, Debye k shares", 100 * slowing, "%", 3)
show("Kernel change, 1.4 times speed, shortest period",
     100 * (fast / y_exact[0] - 1), "%", 3)
show("Scattering-rate rise per K of heating", 100 * rate_rise, "%", 2)
show("k share with path above 100 um", 100 * (1 - F_true(100e-6)), "%", 2)
print("finished without a failed check")
```

Printed output:

```
Temperature: 100 K
Sound speed: 5 km/s
Anharmonic rate / omega^2: 0.1 fs
Crystal size: 1 mm
Optical branch temperature: 450 K
Acoustic heat capacity: 0.7089 J/(cm3 K)
Total heat capacity: 1.106 J/(cm3 K)
Bulk conductivity: 57.33 W/(m K)
Boltzmann run: period um | g C/(q^2 k) | S_eta sum | S sum
  0.5 | 0.5600 | 0.5604 | 0.5055
  1.0 | 0.6596 | 0.6598 | 0.6296
|transfer| at w = 1, 2, 3, 5: 0.6475, 0.2263, 0.0599, 0.0031
Data: period um | rate 1/us | y exact | y noisy | S sum
  0.500 | 4607 | 0.5604 | 0.5628 | 0.5055
  0.734 | 2376 | 0.6169 | 0.6254 | 0.5769
  1.077 | 1192 | 0.6697 | 0.6761 | 0.6416
  1.581 | 582.1 | 0.7180 | 0.7111 | 0.6990
  2.321 | 287.3 | 0.7613 | 0.7561 | 0.7489
  3.406 | 142.9 | 0.7997 | 0.8100 | 0.7917
  5.000 | 67.02 | 0.8330 | 0.8187 | 0.8280
  7.339 | 33.11 | 0.8617 | 0.8713 | 0.8586
  10.772 | 15.79 | 0.8861 | 0.8952 | 0.8842
  15.811 | 7.414 | 0.9067 | 0.9057 | 0.9055
  23.208 | 3.487 | 0.9239 | 0.9176 | 0.9233
  34.065 | 1.642 | 0.9384 | 0.9312 | 0.9380
  50.000 | 0.7714 | 0.9504 | 0.9423 | 0.9501
Largest eta: 0.07333
Noise standard deviation: 1 %
log10 of lambda: 6.371
chi2 of reconstruction: 13
Effective number of fitted quantities: 3.05
Largest |F| without regularization: 84.8
F: path um | true | reconstructed | lowest | highest
  0.03 | 0.220 | 0.317 | 0.000 | 0.516
  0.10 | 0.504 | 0.524 | 0.273 | 0.727
  0.30 | 0.702 | 0.689 | 0.534 | 0.839
  1.00 | 0.837 | 0.842 | 0.727 | 0.933
  3.00 | 0.909 | 0.912 | 0.830 | 0.969
  10.00 | 0.954 | 0.951 | 0.886 | 1.000
  30.00 | 0.976 | 0.969 | 0.915 | 1.000
Shortest 1/q: 79.58 nm
Longest 1/q: 7.958 um
Largest F error between them: 0.026
Band width of F averaged over factor 1, 3, 10: 0.209, 0.107, 0.053
Mean spectral density per unit ln L: 0.107
Noise 1.0 %: cutoff w 2.78, ripple period factor 9.59
Noise 0.1 %: cutoff w 4.11, ripple period factor 4.62
Packet chi2 at half, twice cutoff: 290, 0.00025
Drift gain in k if half the scattering is normal: 39.4 %
Omitted optical heat capacity: 0.53 %
Mean group-speed loss, sine dispersion, Debye k shares: 19.4 %
Kernel change, 1.4 times speed, shortest period: -2.6 %
Scattering-rate rise per K of heating: 3 %
k share with path above 100 um: 0.97 %
finished without a failed check
```
